**Hard-wall confinement in a 3 nm silicon film, with the size of some neglected effects**

The program evaluates $E_1=\pi^2\hbar^2/(2m_zL^2)$, where $L$ is the film thickness and $m_z$ the effective mass along the film normal, and obtains 45.6 meV for $L=3$ nm and $m_z=0.916\,m_0$. It asserts that finite-difference diagonalization reproduces the first three hard-wall levels. Further assertions compare the finite-barrier, field and charge formulas with grid calculations, and the valley-splitting formula with diagonalization of an atomic chain. The density of states is checked by counting states explicitly, and the occupation of the lowest subband by quadrature. With each effect taken alone, the output shows shifts from the hard-wall level of −4.8 meV from SiO₂ barriers, −5.2 meV from a field of 0.5 MV/cm and −1.3 meV from the average electrostatic potential of 10¹² electrons per cm², without exchange. The two lowest levels of the 20-layer chain are 7.3 meV apart, a value that depends strongly on the number of layers, and removing one atomic layer raises the hard-wall level by 4.4 meV. The barrier, field and density inputs are rough typical values, and the chain is a toy model of the interface.

## Program and output

```python
# Result under test: the lowest electron level of a hard-wall silicon film,
#   E1 = pi^2 hbar^2 / (2 m_z L^2), is about 46 meV for L = 3 nm, m_z = 0.916 m0.
# L: film thickness; m_z: effective mass along the film normal; m0: electron mass.
# Energies are in eV and lengths in nm inside the program, measured from the
# conduction-band edge at mid-film. The program also sizes neglected effects:
# finite barriers, field, electron charge, valley coupling, roughness, temperature.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2

# Inputs: rough typical values for a silicon film in a high-k gate stack
L = 3.0
m_long, m_trans = 0.916, 0.19
V_ox, m_ox = 3.1, 0.5          # SiO2 barrier and tunnelling mass
V_hk, m_hk = 1.5, 0.2          # high-k barrier and tunnelling mass
t_inter = 0.7                  # SiO2 interlayer thickness
field = 0.05                   # V/nm, equal to 0.5 MV/cm
sheet = 0.01                   # electrons per nm^2, equal to 1e12 per cm^2
eps_si, eps_ox = 11.7, 3.9
temperature = 300.0
a_lat, valley_fraction = 0.5431, 0.85


def hard_wall(mass, width, j=1):
    return KIN * (j * np.pi / width)**2 / mass


def grid_levels(mass_mid, potential, step, count=1):
    """Lowest levels; masses at cell midpoints, potential at interior nodes."""
    inv = 1 / mass_mid
    diag = KIN / step**2 * (inv[:-1] + inv[1:]) + potential
    off = -KIN / step**2 * inv[1:-1]
    return eigh_tridiagonal(diag, off, eigvals_only=True, select='i',
                            select_range=(0, count - 1))


# Hard walls: diagonalization against the closed formula
E1 = hard_wall(m_long, L)
cells = 1000
step = L / cells
nodes = np.linspace(-L / 2, L / 2, cells + 1)
film_mass = np.full(cells, m_long)
flat = grid_levels(film_mass, np.zeros(cells - 1), step, 3)
for j in (1, 2, 3):
    assert abs(flat[j - 1] / hard_wall(m_long, L, j) - 1) < 1e-4
assert abs(1e3 * flat[0] - 46) < 0.5
E_light = hard_wall(m_trans, L)
light_grid = grid_levels(np.full(cells, m_trans), np.zeros(cells - 1), step)[0]
assert abs(light_grid / E_light - 1) < 1e-4

# Finite barriers: matching condition, longer-film formula, and grid


def mismatch(energy):
    k = np.sqrt(m_long * energy / KIN)
    kappa = np.sqrt(m_ox * (V_ox - energy) / KIN)
    return k * np.tan(k * L / 2) / m_long - kappa / m_ox


E_finite = brentq(mismatch, 1e-6, E1 * (1 - 1e-9))
kappa0 = np.sqrt(m_ox * V_ox / KIN)
L_eff = L + 2 * m_ox / (m_long * kappa0)
E_longer = hard_wall(m_long, L_eff)


def stack_level(outer_barrier, outer_mass):
    h = 0.005
    half = L / 2 + t_inter + 2.0
    n = int(round(2 * half / h))
    mid = -half + (np.arange(n) + 0.5) * h
    in_film = abs(mid) < L / 2
    in_inter = abs(mid) < L / 2 + t_inter
    pot = np.where(in_film, 0.0, np.where(in_inter, V_ox, outer_barrier))
    mass = np.where(in_film, m_long, np.where(in_inter, m_ox, outer_mass))
    return grid_levels(mass, (pot[:-1] + pot[1:]) / 2, h)[0]


E_sio2 = stack_level(V_ox, m_ox)
E_highk = stack_level(V_hk, m_hk)
assert abs(E_sio2 / E_finite - 1) < 2e-3      # grid error at the potential step
assert abs(E_longer / E_finite - 1) < 5e-3    # first order in penetration / L
assert abs(E_highk - E_sio2) < 5e-5           # interlayer hides the high-k barrier

# Uniform field: leading second-order shift against diagonalization
coupling = 16 * field * L / (9 * np.pi**2)
shift_field_formula = -coupling**2 / (3 * E1)
shift_field = grid_levels(film_mass, field * nodes[1:-1], step)[0] - flat[0]
assert abs(shift_field_formula / shift_field - 1) < 0.10  # higher orders omitted

# Electron charge between symmetric gates: integrate Poisson's equation
charge_field = const.e * sheet * 1e18 / (const.epsilon_0 * eps_si) * 1e-9  # V/nm
density = 2 / L * np.cos(np.pi * nodes / L)**2
slope = charge_field * (0.5 - cumulative_trapezoid(density, nodes, initial=0))
hartree = cumulative_trapezoid(slope, nodes, initial=0)
hartree -= hartree[cells // 2]
bending = -hartree[0]
bending_formula = charge_field * L * (1 / 8 + 1 / (2 * np.pi**2))
shift_charge = grid_levels(film_mass, hartree[1:-1], step)[0] - flat[0]
shift_charge_formula = -charge_field * L * (1 / 24 - 1 / (8 * np.pi**2))
assert abs(bending / bending_formula - 1) < 1e-3
assert abs(shift_charge / shift_charge_formula - 1) < 0.05

# Atomic chain with two valleys: band 4 t (cos(theta) - cos(theta0))^2
layer = a_lat / 4
theta0 = valley_fraction * 2 * np.pi / a_lat * layer
hop = KIN / (4 * m_long * layer**2 * np.sin(theta0)**2)
layers = int(round(L / layer)) - 2
chain = np.diag(np.full(layers, 2 * hop + 4 * hop * np.cos(theta0)**2))
for distance, value in ((1, -4 * hop * np.cos(theta0)), (2, hop)):
    band = np.diag(np.full(layers - distance, value), distance)
    chain += band + band.T
chain_levels = eigvalsh(chain)[:2]
chain_width = (layers + 2) * layer
E_chain_wall = hard_wall(m_long, chain_width)
splitting = chain_levels[1] - chain_levels[0]
splitting_formula = (4 * E_chain_wall / (layers + 2)
                     * abs(np.sin((layers + 2) * theta0)) / np.sin(theta0))
assert abs(chain_levels.mean() / E_chain_wall - 1) < 0.03  # lattice corrections
assert abs(splitting_formula / splitting - 1) < 0.12       # next order in 1/layers

# Subband occupation at the temperature of use, for hard-wall levels
kT = const.k * temperature / const.e
dos_unit = 1 / (2 * np.pi * KIN)              # m0/(pi hbar^2), per eV nm^2
m_side = np.sqrt(m_long * m_trans)
box, top = 300.0, 0.1
index = np.arange(-200, 201)
kx, ky = np.meshgrid(2 * np.pi * index / box, 2 * np.pi * index / box)
for mx, my in ((m_trans, m_trans), (m_long, m_trans)):
    counted = 2 * np.sum(KIN * (kx**2 / mx + ky**2 / my) < top)
    assert abs(counted / (dos_unit * np.sqrt(mx * my) * top * box**2) - 1) < 0.02


def occupation(level, valleys, mass, fermi):
    return valleys * mass * dos_unit * kT * np.log1p(np.exp((fermi - level) / kT))


def all_occupations(fermi):
    heavy = [occupation(hard_wall(m_long, L, j), 2, m_trans, fermi)
             for j in range(1, 5)]
    light = [occupation(hard_wall(m_trans, L, j), 4, m_side, fermi)
             for j in range(1, 5)]
    return np.array(heavy + light)


fermi = brentq(lambda x: all_occupations(x).sum() - sheet, -0.5, 0.5)
occ = all_occupations(fermi)
integral = quad(lambda x: 1 / (1 + np.exp((E1 + x - fermi) / kT)), 0, 40 * kT)[0]
assert abs(2 * m_trans * dos_unit * integral / occ[0] - 1) < 1e-6

# One atomic layer less
E_thin = hard_wall(m_long, L - layer)
thin_grid = grid_levels(film_mass, np.zeros(cells - 1), (L - layer) / cells)[0]
assert abs(thin_grid / E_thin - 1) < 1e-4


def show(label, value, unit="", form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Film thickness", L, "nm")
show("Mass along film normal", m_long, "m0", ".3f")
show("pi^2 hbar^2 / 2 m0", 1e3 * KIN * np.pi**2, "meV nm^2", ".1f")
show("Ground level E1, formula", 1e3 * E1, "meV")
show("Ground level E1, diagonalization", 1e3 * flat[0], "meV")
show("Ground level E1 in joules", E1 * const.e, "J", ".3e")
show("Second level, same valleys", 1e3 * hard_wall(m_long, L, 2), "meV", ".1f")
show("Normal mass of other four valleys", m_trans, "m0")
show("Lowest level of other four valleys", 1e3 * E_light, "meV", ".1f")
show("SiO2 barrier", V_ox, "eV", ".1f")
show("SiO2 tunnelling mass", m_ox, "m0", ".1f")
show("Decay length 1/kappa in SiO2", 1 / kappa0, "nm", ".3f")
show("Effective film thickness", L_eff, "nm", ".3f")
show("Level from effective thickness", 1e3 * E_longer, "meV")
show("Level with SiO2 barriers, matching", 1e3 * E_finite, "meV")
show("Shift from finite barriers", 1e3 * (E_finite - E1), "meV")
show("High-k barrier", V_hk, "eV", ".1f")
show("High-k tunnelling mass", m_hk, "m0", ".1f")
show("SiO2 interlayer thickness", t_inter, "nm", ".1f")
show("Level change due to high-k layer", 1e3 * (E_highk - E_sio2), "meV", ".1e")
show("Field in silicon", 10 * field, "MV/cm")
show("Field in SiO2", 10 * field * eps_si / eps_ox, "MV/cm")
show("Voltage across film", field * L, "V", ".3f")
show("Field coupling of levels 1 and 2", 1e3 * coupling, "meV", ".1f")
show("Field shift, leading formula", 1e3 * shift_field_formula, "meV")
show("Field shift, diagonalization", 1e3 * shift_field, "meV")
show("Sheet density", sheet * 1e14, "cm^-2", ".1e")
show("Relative permittivity of silicon", eps_si, "", ".1f")
show("Relative permittivity of SiO2", eps_ox, "", ".1f")
show("Band bending from electron charge", 1e3 * bending, "meV")
show("Charge shift, first-order formula", 1e3 * shift_charge_formula, "meV")
show("Charge shift, diagonalization", 1e3 * shift_charge, "meV")
show("Lattice constant", a_lat, "nm", ".4f")
show("Atomic layer spacing", layer, "nm", ".4f")
show("Valley position, fraction of 2 pi/a", valley_fraction)
show("Valley phase per layer theta0", theta0, "rad", ".4f")
show("Layers in chain", layers, "", "d")
show("Hard-wall width of chain", chain_width, "nm", ".3f")
show("Hard-wall level at chain width", 1e3 * E_chain_wall, "meV")
show("Chain level, lower", 1e3 * chain_levels[0], "meV")
show("Chain level, upper", 1e3 * chain_levels[1], "meV")
show("Valley splitting, diagonalization", 1e3 * splitting, "meV")
show("Valley splitting, formula", 1e3 * splitting_formula, "meV")
show("Level with one atomic layer less", 1e3 * E_thin, "meV")
show("Shift from one atomic layer less", 1e3 * (E_thin - E1), "meV")
show("Temperature", temperature, "K", ".0f")
show("Thermal energy kT", 1e3 * kT, "meV")
show("Fermi level minus E1", 1e3 * (fermi - E1), "meV", ".1f")
show("Electrons in lowest subband, hard walls", 100 * occ[0] / sheet, "%")
show("Electrons in second subband, hard walls", 100 * occ[1] / sheet, "%")
show("Electrons in other four valleys, hard walls", 100 * occ[4:].sum() / sheet, "%")
print("PASS")
```

Printed output:

```
Film thickness: 3.00 nm
Mass along film normal: 0.916 m0
pi^2 hbar^2 / 2 m0: 376.0 meV nm^2
Ground level E1, formula: 45.61 meV
Ground level E1, diagonalization: 45.61 meV
Ground level E1 in joules: 7.308e-21 J
Second level, same valleys: 182.5 meV
Normal mass of other four valleys: 0.19 m0
Lowest level of other four valleys: 219.9 meV
SiO2 barrier: 3.1 eV
SiO2 tunnelling mass: 0.5 m0
Decay length 1/kappa in SiO2: 0.157 nm
Effective film thickness: 3.171 nm
Level from effective thickness: 40.82 meV
Level with SiO2 barriers, matching: 40.80 meV
Shift from finite barriers: -4.81 meV
High-k barrier: 1.5 eV
High-k tunnelling mass: 0.2 m0
SiO2 interlayer thickness: 0.7 nm
Level change due to high-k layer: 5.4e-05 meV
Field in silicon: 0.50 MV/cm
Field in SiO2: 1.50 MV/cm
Voltage across film: 0.150 V
Field coupling of levels 1 and 2: 27.0 meV
Field shift, leading formula: -5.33 meV
Field shift, diagonalization: -5.23 meV
Sheet density: 1.0e+12 cm^-2
Relative permittivity of silicon: 11.7
Relative permittivity of SiO2: 3.9
Band bending from electron charge: 8.15 meV
Charge shift, first-order formula: -1.35 meV
Charge shift, diagonalization: -1.35 meV
Lattice constant: 0.5431 nm
Atomic layer spacing: 0.1358 nm
Valley position, fraction of 2 pi/a: 0.85
Valley phase per layer theta0: 1.3352 rad
Layers in chain: 20
Hard-wall width of chain: 2.987 nm
Hard-wall level at chain width: 46.01 meV
Chain level, lower: 42.18 meV
Chain level, upper: 49.52 meV
Valley splitting, diagonalization: 7.34 meV
Valley splitting, formula: 7.67 meV
Level with one atomic layer less: 50.04 meV
Shift from one atomic layer less: 4.43 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Fermi level minus E1: -33.6 meV
Electrons in lowest subband, hard walls: 98.86 %
Electrons in second subband, hard walls: 0.56 %
Electrons in other four valleys, hard walls: 0.58 %
PASS
```
